First-Order Truncation Error, Second-Order Potentials: Poisson on Uneven Meshes

Let a mesh node have a cell of length a on its left and a cell of length b on its right. The three-point scheme for Poisson's equation balances two difference quotients, one for each cell, against the charge in the box around the node. Put a smooth exact potential φ into this balance, and look at the part of the mismatch proportional to φ'''. Its form can be found before any expansion is done.

Each quotient approximates φ', so φ''' must come with the square of a length. Each quotient contains only its own cell length, so that square is a combination of a² and b². Reflection of the x axis exchanges a and b and changes the sign of φ'''. The difference of the two quotients, like φ'', is unchanged by reflection, so the coefficient must change sign when a and b are exchanged. Hence

mismatch = c (b² − a²) φ''',

with c a pure number. Dividing by the box width (a + b)/2 gives the truncation error per unit length, 2c(b − a)φ'''. On an uneven mesh it is of first order in the cell size. But the mismatch itself is a difference between a quantity belonging to the right cell and the same quantity belonging to the left cell. Such differences largely cancel when they are added along the mesh, and the potential error is a weighted sum of them.

**The belief and its appeal**

The belief is this: if the scheme satisfies the differential equation only to first order at each node, its potentials can be only first-order accurate. The argument behind it is sound up to its last step. The error obeys a linear system whose source is the truncation error. The inverse of that system stays bounded as the mesh is refined. Therefore the potential error is at most a constant times the largest truncation error, and it tends to zero at least as fast as h, the largest cell length.

The last step turns "at least as fast as h" into "as h". The bound uses the size of the truncation error and discards its signs, which carry the cancellation.

**The equation and the scheme**

Consider a thin-film transistor in one dimension, with the gate at x = 0, an oxide, a semiconductor film, and a back surface at x = L where the field vanishes:

(ε φ')' = −ρ,  φ(0) = V_G,  φ'(L) = 0.

Here ε is the relative permittivity, constant in each layer, and ρ is the charge density divided by ε₀. The oxide carries no charge. In the film, ρ is a twice differentiable function of φ that does not increase with φ, as holds for electrons in equilibrium with fixed donors. The interface between the layers is a mesh node.

Number the nodes 0 to N, and let h_k be the length of the cell between nodes k−1 and k. With U_k the computed potential, define the flux

f_k = ε_k (U_k − U_{k−1})/h_k.

The scheme is

f_{i+1} − f_i + s_i ρ_i = 0,  f_{N+1} = 0,

where s_i is half the total length of the film cells that touch node i. The interface node thus receives charge from its film side alone.

**The truncation error as a false charge**

Inside the film, Taylor expansion to the right and to the left gives

[φ(x+b) − φ(x)]/b = φ' + bφ''/2 + b²φ'''/6 + b³φ''''/24 + …

[φ(x) − φ(x−a)]/a = φ' − aφ''/2 + a²φ'''/6 − a³φ''''/24 + …

Subtract the second line from the first and multiply by ε. Then add the box charge (a + b)ρ/2, which equals −ε(a + b)φ''/2 and cancels the φ'' term. What remains is the residual of the exact solution,

r = ε(b² − a²)φ'''/6 + ε(a³ + b³)φ''''/24 + …

so c = 1/6 in the opening argument, apart from the factor ε. Dividing by s = (a + b)/2, and using a³ + b³ = (a + b)(a² − ab + b²),

τ = r/s = ε(b − a)φ'''/3 + ε(a² − ab + b²)φ''''/12 + …

Since τ enters the equation beside ρ, it can be read as a false charge density.

If the cell length changes gradually, so that b − a is itself of order h², then τ is of second order inside the film. If cells alternate between short and long at every refinement, b − a is of order h, and so is τ.

A uniform mesh is not free of first-order truncation either. At the interface node the oxide flux is exact, because the potential there is a straight line, and it equals εφ' on the film side. Only the right-hand expansion contributes:

r = εb²φ'''/6,  s = b/2,  τ = εbφ'''/3.

**The potential as an integral**

The cancellation can be made rigorous by solving both problems in closed form for a given charge. Integrate the differential equation from z to L, using the zero field at L:

ε(z)φ'(z) = ∫_z^L ρ(y) dy.

Divide by ε(z) and integrate from the gate to x. In the double integral, a charge at y contributes for all z below both x and y. Exchanging the order of integration gives

φ(x) = V_G + ∫ R(min(x,y)) ρ(y) dy,  R(x) = ∫₀ˣ dz/ε(z).

R is the potential at x produced by a unit sheet of charge (in units of ε₀) at or beyond x.

The scheme can be solved by the same two steps. Summing from node k to the back gives f_k = Σ_{j≥k} s_jρ_j. Adding the potential steps h_k f_k/ε_k from the gate to node i gives

U_i = V_G + Σ_j R(min(x_i,x_j)) s_jρ_j,

because the sum of h_k/ε_k up to a node is R at that node. The kernel is the same as in the continuous problem, with no approximation.

Now freeze the charge at its exact values. Since s_j is half the sum of the adjacent film cells, the last formula is the trapezoidal rule for the integral above it. The question about a differential scheme has become one about quadrature, and the trapezoidal rule does not require equal cells.

**An error bound for any mesh**

Write F(y) = R(min(x_i,y))ρ(y) for a chosen node i. On a cell from c to c + h, let p(y) = (y − c)(c + h − y). This vanishes at both ends, its slope is h at the left end and −h at the right end, and p'' = −2. Two integrations by parts give

∫ p F'' dy = −∫ p'F' dy = h[F(c) + F(c+h)] − 2∫F dy.

Half of this is the trapezoidal value minus the integral. Since 0 ≤ p ≤ h²/4, the error in the cell is at most (h²/8)∫|F''|dy. Adding the cells, with h now the largest film cell,

|e_i| ≤ (h²/8) ∫|F''| dy,

where e_i is the potential error with frozen charge, and F'' is taken inside each cell. F has a kink at y = x_i, but x_i is a node, so no cell contains it. For y < x_i, F'' = Rρ'' + 2ρ'/ε; for y > x_i, F'' = R(x_i)ρ''. Here the primes on ρ are derivatives along the exact solution. Both expressions are independent of the mesh, so the error is of second order. Nothing was assumed about the ratio of neighbouring cells.

The link with the false charge is direct. The frozen error is also e_i = Σ_j R(min(x_i,x_j)) r_j, and the leading part of r_j is εφ'''_j(h²_{j+1} − h²_j)/6. Collect the terms containing a given h_k². They carry the factor Rφ''' at the left end of the cell minus the same product at the right end, which is of order h. About 1/h cells, each contributing h² times h, give h². The last cell needs no partner, because φ''' is proportional to φ' and vanishes at the back surface.

**Charge that responds to the potential**

In a semiconductor the charge is not frozen. Let u_i be the exact potential at node i and E_i = U_i − u_i the full error. Because ρ does not increase with φ,

ρ(U_i) − ρ(u_i) = −C_i E_i,  C_i ≥ 0.

Let A be the matrix that gives minus the flux difference, and let S and C be the diagonal matrices of s_i and C_i. Subtracting the equation for u from that for U gives (A + SC)E = r, while the frozen error obeys Ae = r. Writing A = (A + SC) − SC,

E = e − (A + SC)⁻¹ SC e.

The inverse has no negative elements. To see this, suppose (A + SC)v ≥ 0 at every node, but v has a negative minimum. In the row of that minimum, the differences from its neighbours and the term s_iC_iv_i are all zero or negative, while their sum may not be negative. The neighbours must then have the same value. Repeating the argument leads to the node beside the gate, where v is compared with zero and the sum is strictly negative, a contradiction.

Next apply A to a vector of ones. The result is positive beside the gate and zero elsewhere, so (A + SC)1 ≥ SC1. Multiplying by the nonnegative inverse gives (A + SC)⁻¹SC1 ≤ 1. The second term in E is therefore no larger than max|e|, and

max|E| ≤ 2 max|e|.

The nonlinear problem keeps the second order.

**A transistor on an alternating mesh**

Take 100 nm of SiO2 (ε = 3.9) and 40 nm of amorphous In-Ga-Zn-O (ε = 10), with 10¹⁷ cm⁻³ donors, at 300 K and 2 V above flat band. Electrons follow Boltzmann statistics, so the electron density is the donor density times exp(φ/V_T), with V_T = 25.85 mV. A high-degree polynomial solution of this model serves as reference. It gives 57.86 mV at the interface and an electron density there of 9.38 × 10¹⁷ cm⁻³.

Oxide and film are each divided into the same number of cells, with lengths alternating 1:3. For selected numbers of film cells, the largest false charge at interior film nodes and the largest potential error are:

40 cells: 6.0 × 10¹⁶ cm⁻³, 0.375 mV
160 cells: 2.0 × 10¹⁶ cm⁻³, 0.0278 mV
640 cells: 5.6 × 10¹⁵ cm⁻³, 0.00179 mV

From 160 to 640 cells the false charge falls by a factor of 3.7 and the potential error by 15.5. First and second order would give 4 and 16. The observed orders are 0.94 and 1.98.

The size of the false charge can be checked by hand. The oxide field is 0.194 MV/cm, so the film field at the interface is 0.194 × 3.9/10 = 0.0757 MV/cm, or 7.57 mV/nm. Differentiating εφ'' = −ρ shows that εφ''', expressed as a charge density, is nφ'/V_T, where n is the electron density. Its magnitude at the interface is

9.38 × 10¹⁷ × 7.57/25.85 = 2.75 × 10¹⁷ cm⁻³ per nm.

With 640 cells the mean length is 0.0625 nm, so the two lengths are 0.03125 and 0.09375 nm, and b − a = 0.0625 nm. A third of this times the gradient is 5.7 × 10¹⁵ cm⁻³, close to the value found.

With 40 cells, the false charges at the first four interior film nodes are −6.0, +4.7, −2.8 and +2.3, in units of 10¹⁶ cm⁻³. The first is more than half the donor density, yet the potential error is 0.375 mV. To isolate the role of the signs, keep the magnitude of every residual, make them all positive, and solve for the error with the film's response linearised about the exact solution. With 640 cells the result is 0.093 mV instead of 0.00179 mV, and its observed order is 0.99. Local errors of the same size thus produce a first-order or a second-order potential error, depending on their signs.

The estimate behind the belief goes further and gives every film node the largest false charge. It yields 12.4 mV with 40 cells and 1.15 mV with 640, the latter about 640 times the actual error. It is a valid bound to this linear accuracy, but a poor guide to the rate.

**Why the film suppresses the error**

With frozen charge and 40 cells, the largest error is 16.3 mV, within its bound of 35.8 mV. When the electrons respond, it is 0.375 mV, about 44 times smaller. The factor of two in the proof is a guarantee, not an estimate.

Electrostatics explains the reduction. Treat the net false charge as a sheet σ at the interface, in units of ε₀. With frozen charge it shifts the potential by R_ox σ, where R_ox = 100/3.9 = 25.6 nm. With responding charge, the film adds cδφ of negative charge, so that δφ/R_ox = σ − cδφ and

δφ = R_ox σ/(1 + R_ox c).

To find c, multiply εφ'' = −ρ by φ' and integrate through the film. With Q the film's net negative charge per area, Q²/(2ε) is the integral of −ρ over φ from the back to the interface potential. Holding the back potential fixed, Q dQ/dφ = −ερ at the interface. In terms of the net electron density there, 8.38 × 10¹⁷ cm⁻³, and the net sheet density, 4.19 × 10¹¹ cm⁻²,

c = 10 × 8.38 × 10¹⁷/(4.19 × 10¹¹) = 2.0 × 10⁷ cm⁻¹ = 2.0 nm⁻¹.

The predicted reduction is 1 + 25.6 × 2.0 ≈ 52, against 44 found. The estimate is rough mainly because it places all the false charge at the interface, while the real false charge is spread through the film with both signs, and parts that cancel in the net charge are screened unequally. Holding the back potential fixed matters little, since the net charge density there is small and the back potential hardly moves.

**What uneven cells cost**

For small cells, F'' is nearly constant across each cell, and ∫p dy = h³/6. The trapezoidal error is then Σh³F''/12. If the pattern of lengths is statistically the same throughout the film, the error relative to a uniform mesh with the same number of cells is multiplied, on average, by

⟨h³⟩/⟨h⟩³.

The response of the film acts on both errors through the same linear map in this limit, so the ratio survives. For lengths 1 and 3 it is [(1 + 27)/2]/2³ = 1.75. The ratio found with 640 cells is 1.73. For independent lengths spread evenly between 0.5 and 1.5 of the mean, it is (1.5⁴ − 0.5⁴)/4 = 1.25, and the average over 40 such meshes gives 1.25. Disorder of this bounded kind changes the constant and leaves the order alone.

The belief has a practical price. With 160 cells the error is 27.8 µV. To reach 1 µV, a first-order extrapolation asks for 160 × 27.8 ≈ 4450 cells. A second-order one asks for 160 × √27.8 ≈ 844, and a calculation with 844 cells has an error of 1.03 µV.

**When first order is real**

Suppose the interface node is given a full box of semiconductor charge, including the half of the box that lies in the oxide. The extra charge has one sign and no partner to cancel it. With 640 cells, the oxide cell at the interface is 1.5 × 100/640 = 0.234 nm long, so the false layer has thickness d = 0.117 nm. Its sheet charge is −|ρ|d, and c = ε|ρ|/Q. When R_ox c is large, the shift is −|ρ|d/c = −Qd/ε, which is minus the film field times d:

7.57 mV/nm × 0.117 nm = 0.89 mV in magnitude.

The error found is 0.85 mV, some 470 times that of the correct scheme, and its observed order is 0.95. The fault acts like a displacement of the interface by half an oxide cell.

A jump of ρ inside a cell also breaks the proof, since the trapezoidal rule then makes an error of order h times the jump in that one cell, unless the jump lies at the middle of the cell, or within a distance of order h² of it. Nor does the result extend to every quantity computed from the potentials. The expansion above shows that the quotient over the right-hand cell, taken as the field at the node itself, is wrong by bφ''/2 to leading order, even when the potentials are exact.

**The model beside a real film**

The parameters are rough typical values, and the donor density of real films depends strongly on how they are made. Within the model, some omitted effects can be sized by the shift each makes, alone, in the interface potential. Fermi statistics give +0.7 mV. Tail states of a rough typical density, absent from the model, give +1.4 mV if the donor density stays at 10¹⁷ cm⁻³. They give −8 mV if instead the free-electron density at flat band is held at 10¹⁷ cm⁻³, which needs about 1.7 × 10¹⁷ cm⁻³ donors; this second case is the one listed in the output. A hard wall at the oxide, which keeps electrons out of a layer about 1.8 nm thick, gives +14 mV in a local estimate that treats all of them as free. Operation at 350 K, with donors and gate voltage held fixed, gives +6 mV. Oxide breakdown, at roughly 10 MV/cm, is far away, and tunnelling through the oxide is negligible. Deep states, interface traps and disorder of the band edge have not been sized. For these parameters, the 0.4 mV error of the 40-cell mesh is already smaller than the tail-state correction and well below the wall correction, so a microvolt target tests the numerics and says nothing about the accuracy of the device model. The numerical output below gives the remaining mesh sizes and observed orders.

Table of computed values

```
Inputs: T = 300 K, gate above flat band = 2.0 V, VT = 25.852 mV
Oxide 100 nm, eps 3.9; film 40 nm, eps 10; donors 1.0e+17 cm^-3
Mass ratio 0.34; tail 1.5e+20 cm^-3 eV^-1, width 13 meV
Reference potential: interface 57.8612 mV, back 2.7714 mV
Electron density at interface = 9.376e+17 cm^-3
Net sheet density = 4.186e+11 cm^-2
R of oxide = 25.641 nm, R of whole stack = 29.641 nm
Alternating 1:3 mesh: film cells | largest cell nm | max interior false charge cm^-3 | max potential error mV
    20 | 3.0000 | 8.357e+16 | 1.140303
    40 | 1.5000 | 6.002e+16 | 0.375027
    80 | 0.7500 | 3.673e+16 | 0.105747
   160 | 0.3750 | 2.045e+16 | 0.027804
   320 | 0.1875 | 1.081e+16 | 0.007106
   640 | 0.0938 | 5.561e+15 | 0.001794
False charge at first 4 interior film nodes, 40 cells (cm^-3): -6.00e+16, +4.66e+16, -2.84e+16, +2.33e+16
Observed orders, 160 to 640 film cells:
  alternating: interior truncation: 0.939
  alternating: potential: 1.977
  alternating: potential, residual signs removed: 0.989
  alternating: potential, oxide half-box charged: 0.945
  uniform: interior truncation: 1.913
  uniform: interface-node truncation: 0.984
  uniform: potential: 1.999
  graded: interior truncation: 1.944
  graded: potential: 2.000
  random (mean of 40): potential: 1.995
40 cells, frozen charge: max error 16.3423 mV, max bound 35.8480 mV
40 cells: actual error 0.375027 mV, signs removed 1.35508 mV, max-norm estimate 12.42590 mV
640 cells: actual error 0.001794 mV, signs removed 0.09287 mV, max-norm estimate 1.15147 mV
640 cells, oxide half-box charged: error 0.84718 mV
Error ratio alternating/uniform = 1.7336, predicted 1.7500
Error ratio random/uniform = 1.2504, predicted 1.2500
Film cells for 1 uV: first-order guess 4449, second-order guess 844
Error reached with 844 cells = 1.0343 uV
Neglected effects, shift of interface potential:
  Fermi statistics: +0.742 mV
  tail-state charge: -8.197 mV
  quantum dead layer: +13.854 mV
  operation at 350 K: +6.165 mV
Band density of states = 4.975e+18 cm^-3; dead-layer width = 1.845 nm
Oxide field = 0.1942 MV/cm; rough breakdown field = 10 MV/cm
Oxide tunnelling: barrier 3 eV, mass ratio 0.4, log10 probability = -397
```
